# Minimum Noise Figure of a HEMT with Gate-Leakage Shot Noise: a numerical check

```python
"""Minimum noise figure of a HEMT limited by gate-leakage shot noise.

Result under test:
    Fmin = 1 + sqrt(2*gamma*q*Ig/(k*T0*gm)),
    Gopt = sqrt(q*Ig*gm/(2*gamma*k*T0)),  Bopt = -omega*Cgs.
Ig: gate leakage; gm: transconductance; gamma: drain-noise coefficient;
T0: source reference temperature; Gopt + j*Bopt: best source admittance.
The formula is compared with a nodal circuit in which every noise source
is injected separately and the source admittance is optimised numerically.
All spectral densities are one-sided. SI units inside the program.
"""
import numpy as np
from scipy.constants import e as q, k as kB
from scipy.integrate import quad
from scipy.optimize import minimize

T0 = 290.0
IDEAL = dict(gm=0.1, gamma=1.0, Ig=10e-6, fano=1.0, Cgs=0.3e-12, Cgd=0.0,
             Rg=1e-5, Rs=1e-5, Gg=0.0, Tdev=T0, corner=0.0, to_drain=False)


def device(**changes):
    return {**IDEAL, **changes}


def noise_factor(Ys, f, d):
    """Output noise from all sources divided by that from the signal source.

    Nodes: 0 gate terminal, 1 intrinsic gate, 2 intrinsic source,
    3 drain (shorted to ground for signals), 4 ground.
    """
    w = 2*np.pi*f
    Y = np.zeros((5, 5), complex)
    for a, b, y in ((0, 4, Ys), (0, 1, 1/d['Rg']), (2, 4, 1/d['Rs']),
                    (1, 2, 1j*w*d['Cgs'] + d['Gg']),
                    (1, 3, 1j*w*d['Cgd'])):
        Y[a, a] += y
        Y[b, b] += y
        Y[a, b] -= y
        Y[b, a] -= y
    # controlled current gm*(v1-v2) flows from the drain into node 2
    Y[2, 1] -= d['gm']
    Y[2, 2] += d['gm']
    thermal = 4*kB*d['Tdev']
    flicker = 1 + d['corner']/f
    # each entry: node current is taken from, node it enters, density
    sources = [(4, 0, 4*kB*T0*Ys.real),
               (0, 1, thermal/d['Rg']),
               (4, 2, thermal/d['Rs']),
               (3 if d['to_drain'] else 2, 1, 2*q*d['Ig']*d['fano']),
               (3, 2, thermal*d['gamma']*d['gm']*flicker)]
    inject = np.zeros((5, len(sources)), complex)
    for n, (a, b, _) in enumerate(sources):
        inject[a, n] -= 1
        inject[b, n] += 1
    v = np.linalg.solve(Y[:3, :3], inject[:3])
    i_out = d['gm']*(v[1] - v[2]) - 1j*w*d['Cgd']*v[1] - inject[3]
    power = np.abs(i_out)**2*np.array([s[2] for s in sources])
    return power.sum()/power[0]


def best(d, f):
    """Numerical minimum of the noise factor over complex admittance."""
    wC = 2*np.pi*f*(d['Cgs'] + d['Cgd'])
    G0 = np.sqrt(q*d['Ig']*d['gm']/(2*kB*T0) + (0.5*wC)**2)

    def admittance(x):
        return G0*np.exp(x[0]) + 1j*(-wC + G0*x[1])

    res = minimize(lambda x: noise_factor(admittance(x), f, d), [0.3, 0.2],
                   method='Nelder-Mead',
                   options=dict(xatol=1e-5, fatol=1e-10, maxiter=600))
    return res.fun, admittance(res.x)


def dB(F):
    return 10*np.log10(F)


def close(x, y, rel):
    return abs(x - y) <= rel*abs(y)


# ---- shot noise from simulated arrival times (unit charge, mean rate 1)
rng = np.random.default_rng(7)


def fano_from_arrivals(waits, window=400.0):
    t = np.cumsum(waits, axis=1)
    assert t[:, -1].min() > window
    inside = t < window
    mean_count = inside.sum(axis=1).mean()
    total = 0.0
    for harmonic in (1, 2, 3):
        phase = np.exp(2j*np.pi*harmonic*t/window)*inside
        total += np.mean(np.abs(phase.sum(axis=1))**2)
    return total/3/mean_count          # density divided by 2*q*I


shape = (4000, 560)
fano_single = fano_from_arrivals(rng.exponential(1.0, shape))
fano_double = fano_from_arrivals(rng.gamma(2.0, 0.5, shape))
assert close(fano_single, 1.0, 0.05)   # sampling error about 1 percent
assert close(fano_double, 0.5, 0.05)

# ---- thermal noise: integrated RC voltage noise must equal kT/C
R_test, C_test = 50.0, 1e-12
integral = quad(lambda u: 4*kB*T0*R_test/(1 + (2*np.pi*u)**2)
                / (kB*T0*R_test), 0, np.inf)[0]
variance = integral*kB*T0*R_test/(R_test*C_test)
assert close(variance*C_test/2, kB*T0/2, 1e-7)

# ---- derived formulas
gm, gamma, Ig, Cgs = (IDEAL[s] for s in ('gm', 'gamma', 'Ig', 'Cgs'))
a = q*Ig/(2*kB*T0)
r = gamma/gm
Fmin = 1 + np.sqrt(2*gamma*q*Ig/(kB*T0*gm))
Gopt = np.sqrt(q*Ig*gm/(2*gamma*kB*T0))
f_ref = 100e6
w_ref = 2*np.pi*f_ref

# noise factor away from the optimum, including mistuned susceptance
for f in (1e8, 3e9):
    for Ys in (0.02 + 0j, 0.002 - 0.004j, 0.006 + 0.003j):
        formula = 1 + (a + r*abs(Ys + 2j*np.pi*f*Cgs)**2)/Ys.real
        assert close(noise_factor(Ys, f, IDEAL) - 1, formula - 1, 1e-5)

# minimum and its position, also with other parameter values
for f in (1e8, 3e9):
    for g, c, leak in ((0.1, 1.0, 1e-5), (0.04, 1.7, 1e-4), (0.3, 0.6, 1e-6)):
        F_num, Y_num = best(device(gm=g, gamma=c, Ig=leak), f)
        excess = np.sqrt(2*c*q*leak/(kB*T0*g))
        G_formula = np.sqrt(q*leak*g/(2*c*kB*T0))
        assert close(F_num - 1, excess, 5e-5)
        assert close(Y_num.real, G_formula, 5e-3)
        assert abs(Y_num.imag + 2*np.pi*f*Cgs) < 5e-3*G_formula
F_circuit, Y_circuit = best(IDEAL, f_ref)
assert round(dB(Fmin), 1) == 0.4

# with negligible access resistances, doubling the gate width leaves
# the minimum unchanged
F_wide, _ = best(device(gm=2*gm, Ig=2*Ig, Cgs=2*Cgs), f_ref)
assert close(F_wide - 1, F_circuit - 1, 5e-5)

# closed-form corrections in the low-frequency limit
f_low = 1e4
Rg, Rs, Gg = 1.0, 2.0, 10e-6
R = Rg + Rs
edge = 2*a/gm + 2*np.sqrt(a*(r + a/gm**2))
series = 2*a*R + 2*np.sqrt(a*(r + R + a*R**2))
shunt = 2*r*Gg + 2*np.sqrt(r*(a + r*Gg**2))
assert close(best(device(to_drain=True), f_low)[0] - 1, edge, 5e-5)
assert close(best(device(Rg=Rg, Rs=Rs), f_low)[0] - 1, series, 5e-5)
assert close(best(device(Gg=Gg), f_low)[0] - 1, shunt, 5e-5)

# ---- effects left out of the formula, at the reference frequency
# The sizes are examples. HEMT flicker corners can reach tens of MHz;
# a 50 MHz corner alone would raise the minimum to about 0.45 dB.
Cgd, T_hot, corner = 0.04e-12, 370.0, 1e6
access = dict(Rg=Rg, Rs=Rs, Cgd=Cgd)
effects = [
    ('leakage enters at drain edge', dict(to_drain=True)),
    ('access resistances and Cgd', access),
    ('channel at 370 K', dict(Tdev=T_hot)),
    ('drain flicker noise', dict(corner=corner)),
    ('gate conductance', dict(Gg=Gg)),
    ('leakage Fano factor 1/2', dict(fano=0.5)),
    ('all except Fano reduction', dict(access, to_drain=True, Tdev=T_hot,
                                      corner=corner, Gg=Gg))]
effect_dB = [(name, dB(best(device(**ch), f_ref)[0])) for name, ch in effects]
for name, value in effect_dB:
    if 'Fano factor' in name:
        assert value < dB(Fmin)
    else:
        assert value > dB(Fmin)

# ---- frequency dependence with access resistances, with/without leakage
table = []
for f in (0.1e9, 1e9, 3e9, 10e9, 30e9):
    with_leak = best(device(**access), f)[0]
    no_leak = best(device(Ig=0.0, **access), f)[0]
    table.append((f, dB(with_leak), dB(no_leak)))
penalty = [row[1] - row[2] for row in table]
assert all(x > y > 0 for x, y in zip(penalty, penalty[1:]))

# ---- printed numbers
print(f"Source temperature T0 = {T0:.0f} K")
print(f"Gate leakage Ig = {Ig*1e6:.1f} uA")
print(f"Transconductance gm = {gm*1e3:.1f} mS")
print(f"Drain-noise coefficient gamma = {gamma:.1f}")
print(f"Thermal voltage kT0/q = {kB*T0/q*1e3:.3f} mV")
print(f"Simulated Fano factor, independent events = {fano_single:.3f}")
print(f"Simulated Fano factor, waits of two equal stages = {fano_double:.3f}")
print(f"Gate shot noise 2qIg = {2*q*Ig:.3e} A^2/Hz")
print(f"Drain noise 4kT0*gamma*gm = {4*kB*T0*gamma*gm:.3e} A^2/Hz")
print(f"Shot-noise conductance a = {a*1e3:.4f} mS")
print(f"Noise resistance r = {r:.2f} ohm")
print(f"Optimum source conductance = {Gopt*1e3:.3f} mS")
print(f"Optimum source resistance = {1/Gopt:.1f} ohm")
print(f"Each of the two noise terms at optimum = {a/Gopt:.5f}")
print(f"Minimum noise factor, formula = {Fmin:.5f}")
print(f"Minimum noise factor, circuit = {F_circuit:.5f}")
print(f"Minimum noise figure = {dB(Fmin):.3f} dB")
print(f"Minimum noise temperature = {T0*(Fmin - 1):.1f} K")
F50 = noise_factor(0.02 + 0j, f_low, IDEAL)
print(f"50 ohm source: leakage term = {a/0.02:.4f}")
print(f"50 ohm source: drain term = {r*0.02:.4f}")
print(f"50 ohm source: noise figure = {dB(F50):.3f} dB")
for leak in (0.1e-6, 1e-6, 100e-6):
    F_leak = best(device(Ig=leak), f_ref)[0]
    print(f"Ig = {leak*1e6:.1f} uA: minimum = {dB(F_leak):.3f} dB")
print(f"Rough Cgs = {Cgs*1e12:.2f} pF, Cgd = {Cgd*1e12:.2f} pF")
print(f"Rough Rg = {Rg:.1f} ohm, Rs = {Rs:.1f} ohm")
print(f"Rough gate conductance = {Gg*1e6:.1f} uS")
print(f"Example flicker corner = {corner/1e6:.1f} MHz")
print(f"Reference frequency = {f_ref/1e6:.0f} MHz")
print(f"Frequency where omega*Cgs = Gopt: "
      f"{Gopt/(2*np.pi*Cgs)/1e9:.2f} GHz")
print(f"Induced-gate-noise scale (omega*Cgs)^2/gm = "
      f"{(w_ref*Cgs)**2/gm*1e6:.3f} uS")
print("Minimum noise figure at reference frequency, one change each:")
for name, value in effect_dB:
    print(f"  {name}: {value:.3f} dB")
print("With access resistances and Cgd, device at T0:")
for f, with_leak, no_leak in table:
    print(f"  {f/1e9:.1f} GHz: with leakage {with_leak:.3f} dB, "
          f"without {no_leak:.3f} dB")
print("PASS")
```

Running it gives:

```
Source temperature T0 = 290 K
Gate leakage Ig = 10.0 uA
Transconductance gm = 100.0 mS
Drain-noise coefficient gamma = 1.0
Thermal voltage kT0/q = 24.990 mV
Simulated Fano factor, independent events = 0.987
Simulated Fano factor, waits of two equal stages = 0.499
Gate shot noise 2qIg = 3.204e-24 A^2/Hz
Drain noise 4kT0*gamma*gm = 1.602e-21 A^2/Hz
Shot-noise conductance a = 0.2001 mS
Noise resistance r = 10.00 ohm
Optimum source conductance = 4.473 mS
Optimum source resistance = 223.6 ohm
Each of the two noise terms at optimum = 0.04473
Minimum noise factor, formula = 1.08946
Minimum noise factor, circuit = 1.08946
Minimum noise figure = 0.372 dB
Minimum noise temperature = 25.9 K
50 ohm source: leakage term = 0.0100
50 ohm source: drain term = 0.2000
50 ohm source: noise figure = 0.828 dB
Ig = 0.1 uA: minimum = 0.039 dB
Ig = 1.0 uA: minimum = 0.121 dB
Ig = 100.0 uA: minimum = 1.082 dB
Rough Cgs = 0.30 pF, Cgd = 0.04 pF
Rough Rg = 1.0 ohm, Rs = 2.0 ohm
Rough gate conductance = 10.0 uS
Example flicker corner = 1.0 MHz
Reference frequency = 100 MHz
Frequency where omega*Cgs = Gopt: 2.37 GHz
Induced-gate-noise scale (omega*Cgs)^2/gm = 0.355 uS
Minimum noise figure at reference frequency, one change each:
  leakage enters at drain edge: 0.388 dB
  access resistances and Cgd: 0.427 dB
  channel at 370 K: 0.418 dB
  drain flicker noise: 0.374 dB
  gate conductance: 0.373 dB
  leakage Fano factor 1/2: 0.266 dB
  all except Fano reduction: 0.497 dB
With access resistances and Cgd, device at T0:
  0.1 GHz: with leakage 0.427 dB, without 0.009 dB
  1.0 GHz: with leakage 0.436 dB, without 0.094 dB
  3.0 GHz: with leakage 0.508 dB, without 0.282 dB
  10.0 GHz: with leakage 1.019 dB, without 0.936 dB
  30.0 GHz: with leakage 2.757 dB, without 2.736 dB
PASS
```
